# A failing check and its repair

Subject: Resistivity times mean free path from tetrahedra on a cubic metal.

```python
# Result under test: for a uniform mean free path lambda,
#   (rho*lambda) = inverse[ e^2 T / (4 pi^3 hbar) ],  T_ij = integral n_i n_j dS,
# where n is the unit normal of the Fermi surface and dS its area element.
# Linear tetrahedra evaluate T from gridded energies with error O(step^2).
# Band: E/t = -2 sum cos(k_i) - 4 q sum_(i<j) cos(k_i) cos(k_j).
# k is in 1/a, a = lattice constant, t = first hop, q = second hop / t.
# Speeds |grad E| are in units of t*a/hbar; surface areas are in 1/a^2.
import numpy as np
from itertools import permutations, combinations
from scipy import constants as sc
from scipy.spatial import ConvexHull
from scipy.integrate import dblquad


def isosurface_density(corners, level, volume):
    """dV/dE in linear tetrahedra; corners has shape (4, count), sorted."""
    e1, e2, e3, e4 = corners
    result = np.zeros(corners.shape[1])
    low = (e1 < level) & (level <= e2)
    mid = (e2 < level) & (level <= e3)
    high = (e3 < level) & (level <= e4)
    a, b, c, d = corners[:, low]
    result[low] = 3 * volume * (level-a)**2 / ((b-a)*(c-a)*(d-a))
    a, b, c, d = corners[:, mid]
    x = level - b
    result[mid] = volume / ((c-a)*(d-a)) * (
        3*(b-a) + 6*x - 3*((c-a)+(d-b))*x**2/((c-b)*(d-b)))
    a, b, c, d = corners[:, high]
    result[high] = 3 * volume * (d-level)**2 / ((d-a)*(d-b)*(d-c))
    return result


def surface_pieces(energy, step, level):
    """Return normals, areas and gradient magnitudes of all surface pieces."""
    normals, areas, speeds = [], [], []
    for order in permutations(range(3)):
        path = [energy]
        for axis in order:
            path.append(np.roll(path[-1], -1, axis=axis))
        corners = np.stack([p.ravel() for p in path])
        crossing = (corners.min(0) < level) & (corners.max(0) >= level)
        corners = corners[:, crossing]
        gradient = np.empty((corners.shape[1], 3))
        for j, axis in enumerate(order):
            gradient[:, axis] = (corners[j+1] - corners[j]) / step
        speed = np.linalg.norm(gradient, axis=1)
        density = isosurface_density(np.sort(corners, axis=0), level, step**3/6)
        normals.append(gradient / speed[:, None])
        areas.append(density * speed)
        speeds.append(speed)
    return np.concatenate(normals), np.concatenate(areas), np.concatenate(speeds)


def normal_tensor(normals, areas):
    return normals.T @ (normals * areas[:, None])


def band_grid(count, q):
    c = np.cos(2*np.pi*np.arange(count)/count)
    x, y, z = c[:, None, None], c[None, :, None], c[None, None, :]
    return -2*(x+y+z) - 4*q*(x*y+x*z+y*z)


def third_cosine(c1, c2, level, q):
    return (-level-2*(c1+c2)-4*q*c1*c2) / (2+4*q*(c1+c2))


def reference_integral(level=0.0, q=0.0, power=0, nodes=100):
    """Integral of speed**power dS by projection along z and cubic symmetry."""
    u, w = np.polynomial.legendre.leggauss(nodes)
    angle, weight = np.pi*(u+1)/2, np.pi*w/2
    fraction, jacobian = (1-np.cos(angle))/2, weight*np.sin(angle)/2
    breaks = [0.0, np.pi]
    for s in (-1, 1):
        for r in (-1, 1):
            value = third_cosine(s, r, level, q)
            if abs(value) < 1:
                breaks.append(np.arccos(value))
    breaks.sort()
    total = 0.0
    for left, right in zip(breaks[:-1], breaks[1:]):
        x = left + (right-left)*fraction
        cx = np.cos(x)
        y_start = np.arccos(np.clip(third_cosine(cx, -1, level, q), -1, 1))
        y_end = np.arccos(np.clip(third_cosine(cx, 1, level, q), -1, 1))
        width = y_end - y_start
        y = y_start[:, None] + width[:, None]*fraction
        cx, cy = cx[:, None], np.cos(y)
        cz = np.clip(third_cosine(cx, cy, level, q), -1, 1)
        gx = np.sin(x)[:, None]*(2+4*q*(cy+cz))
        gy = np.sin(y)*(2+4*q*(cx+cz))
        gz = np.sqrt(1-cz**2)*(2+4*q*(cx+cy))
        speed = np.sqrt(gx**2+gy**2+gz**2)
        values = gz*speed**(power-1)
        total += np.sum((right-left)*jacobian*width*(values @ jacobian))
    return 3*8*total


def anisotropy(tensor):
    mean = np.trace(tensor)/3
    off = max(abs(tensor[i, j]) for i, j in ((0, 1), (0, 2), (1, 2)))
    return np.ptp(np.diag(tensor))/mean, off/mean


def film_resistivity_ratio(normals, areas, surface, current, thickness_ratio):
    """Diffuse film / bulk resistivity, current on a principal axis of the film conductivity; thickness_ratio = thickness/lambda."""
    surface = np.array(surface)/np.linalg.norm(surface)
    current = np.array(current)/np.linalg.norm(current)
    p = np.maximum(np.abs(normals @ surface), 1e-12)/thickness_ratio
    weight = areas*(normals @ current)**2
    return weight.sum()/np.sum(weight*(1-p*(1-np.exp(-1/p))))


# Cut-area formula against explicit polygons in an irregular tetrahedron.
points = np.array([[0, 0, 0], [1.1, .1, .2], [.2, .9, -.1], [.3, .2, 1.2]])
direction = np.array([.7, 1.1, .4])
corner_energy = points @ direction
sorted_energy = np.sort(corner_energy)
tet_volume = abs(np.linalg.det(points[1:]-points[0]))/6
plane_basis = np.linalg.svd(direction[None, :])[2][1:]
for j in range(3):
    cut = (sorted_energy[j]+sorted_energy[j+1])/2
    vertices = []
    for i, k in combinations(range(4), 2):
        if (corner_energy[i]-cut)*(corner_energy[k]-cut) < 0:
            f = (cut-corner_energy[i])/(corner_energy[k]-corner_energy[i])
            vertices.append(points[i]+f*(points[k]-points[i]))
    polygon_area = ConvexHull(np.array(vertices) @ plane_basis.T).volume
    formula_area = isosurface_density(sorted_energy[:, None], cut, tet_volume)[0]
    assert np.isclose(formula_area*np.linalg.norm(direction), polygon_area, rtol=1e-10)

# Tilted ellipsoid: all tensor elements against angular quadrature.
box_count, box_step = 80, 3.2/80
line = -1.6 + box_step*np.arange(box_count)
X, Y, Z = np.meshgrid(line, line, line, indexing="ij")
M = np.array([[1.0, .3, .1], [.3, 1.5, -.2], [.1, -.2, 2.0]])
ellipsoid = (M[0, 0]*X*X+M[1, 1]*Y*Y+M[2, 2]*Z*Z
             + 2*M[0, 1]*X*Y+2*M[0, 2]*X*Z+2*M[1, 2]*Y*Z)
ell_n, ell_a, _ = surface_pieces(ellipsoid, box_step, 1.0)
ell_tensor = normal_tensor(ell_n, ell_a)
mu, mu_weight = np.polynomial.legendre.leggauss(40)
phi = 2*np.pi*np.arange(80)/80
radius = np.sqrt(1-mu**2)
unit = np.stack([radius[:, None]*np.cos(phi), radius[:, None]*np.sin(phi),
                 np.repeat(mu[:, None], 80, axis=1)], axis=-1).reshape(-1, 3)
solid_weight = np.repeat(mu_weight*2*np.pi/80, 80)
root = np.linalg.cholesky(M)
area_vectors = unit @ root.T / np.linalg.det(root)
lengths = np.linalg.norm(area_vectors, axis=1)
ell_reference = area_vectors.T @ (area_vectors*(solid_weight/lengths)[:, None])
ell_error = np.max(abs(ell_tensor-ell_reference))/np.trace(ell_reference)
assert ell_error < 2e-3
assert abs(ell_reference[0, 1])/np.trace(ell_reference) > 5e-3

# Physical prefactor: spherical surface against the Drude expression.
sphere_n, sphere_a, _ = surface_pieces(X*X+Y*Y+Z*Z, box_step, 1.0)
sphere_tensor = normal_tensor(sphere_n, sphere_a)
prefactor = 4*np.pi**3*sc.hbar/sc.e**2
test_kf = 1.3e10
test_density = test_kf**3/(3*np.pi**2)
drude = sc.hbar*test_kf/(test_density*sc.e**2)
sphere_product = prefactor*np.linalg.inv(sphere_tensor)/test_kf**2
assert np.allclose(sphere_product, drude*np.eye(3), rtol=3e-3, atol=3e-3*drude)

# Film factor against averaging the position-dependent distribution.
film_test_ratio = 0.7
film_integral = dblquad(
    lambda z, u: 1.5*(1-u*u)*(1-np.exp(-film_test_ratio*z/u)),
    1e-10, 1, 0, 1, epsabs=1e-7, epsrel=1e-7)[0]
sphere_film = film_resistivity_ratio(sphere_n, sphere_a, [0, 0, 1], [1, 0, 0], film_test_ratio)
assert np.isclose(sphere_film, 1/film_integral, rtol=5e-3)

# Input parameters, chosen in a rough copper-like regime.
lattice = 0.23e-9
hop_ev = 1.2
second_hop = 0.1
bulk_resistivity = 2.0e-8
thickness = 20e-9
grain_size = 20e-9
reflection = 0.2
temperature = 378.0
product_unit = 1e-17

shifted = 2*np.pi*(np.arange(60)+0.173)/60
c = np.cos(shifted)
filling = 2*np.mean(-2*(c[:, None, None]+c[None, :, None]+c[None, None, :]) < 0)
assert abs(filling-1) < 1e-12

area_ref = reference_integral()
second_ref = reference_integral(q=second_hop)
for q, value in ((0.0, area_ref), (second_hop, second_ref)):
    assert abs(reference_integral(q=q, nodes=65)/value-1) < 1e-5
reference_product = 3*prefactor*lattice**2/area_ref

print("Lattice constant =", f"{lattice*1e9:.3f} nm")
print("First hop =", f"{hop_ev:.2f} eV; second/first hop in test = {second_hop:.2f}")
print("Electrons per atom =", f"{filling:.6f}")
print("Carrier density =", f"{1e-6/lattice**3:.4e} cm^-3")
print("Occupied band depth =", f"{6*hop_ev:.2f} eV")
print("Reference Fermi area =", f"{area_ref:.6f} / a^2")
print("Second-hop reference area =", f"{second_ref:.6f} / a^2")
print("Ellipsoid max error / trace =", f"{ell_error:.3e}")

grids = (12, 24, 48, 96)
errors, second_errors, off_values, area_values = [], [], [], []
for count in grids:
    step = 2*np.pi/count
    normals, areas, speeds = surface_pieces(band_grid(count, 0.0), step, 0.0)
    tensor = normal_tensor(normals, areas)
    spread, off = anisotropy(tensor)
    assert max(spread, off) < 1e-9
    area = areas.sum()
    area_values.append(area)
    errors.append(area/area_ref-1)
    product = prefactor*lattice**2*np.linalg.inv(tensor)
    print(f"N={count}: rho-lambda = {np.trace(product)/3/product_unit:.5f} uOhm cm nm")
    print(f"N={count}: area error = {100*errors[-1]:.5f} %; anisotropy = {max(spread, off):.1e}")
    n2, a2, _ = surface_pieces(band_grid(count, second_hop), step, 0.0)
    spread2, off2 = anisotropy(normal_tensor(n2, a2))
    assert spread2 < 1e-9
    second_errors.append(a2.sum()/second_ref-1)
    off_values.append(off2)
    print(f"N={count}, second hop: area error = {100*second_errors[-1]:.5f} %")
    print(f"N={count}, second hop: diagonal spread = {spread2:.1e}; off/diagonal = {off2:.3e}")

orders = [np.log2(abs(v[-2]/v[-1])) for v in (errors, second_errors, off_values)]
assert all(1.6 < order < 2.4 for order in orders)
assert abs(errors[0]) > 1e-3
assert abs(errors[-1]) < 1e-3 and abs(second_errors[-1]) < 1e-3
extrapolated_area = (4*area_values[-1]-area_values[-2])/3
extrapolated_error = extrapolated_area/area_ref-1
assert abs(extrapolated_error) < abs(errors[-1])/2
print("Observed area order =", f"{orders[0]:.3f}; with second hop = {orders[1]:.3f}")
print("Observed off-diagonal order =", f"{orders[2]:.3f}")
print("Extrapolated area error =", f"{100*extrapolated_error:.6f} %")

product_mean = np.trace(product)/3
for i, name in enumerate(("xx", "yy", "zz")):
    print(f"Final rho-lambda {name} =", f"{product[i, i]/product_unit:.4f} uOhm cm nm")
print("Final rho-lambda converted =", f"{product_mean*1e16:.5f} x 1e-16 Ohm m^2")
print("Reference rho-lambda =", f"{reference_product/product_unit:.4f} uOhm cm nm")
free_kf = (3*np.pi**2)**(1/3)/lattice
free_product = 3*np.pi**2*sc.hbar/(sc.e**2*free_kf**2)
print("Free-electron rho-lambda =", f"{free_product/product_unit:.4f} uOhm cm nm")

# Uniform time instead of uniform path.
speed_ref = reference_integral(power=1)
inverse_ref = reference_integral(power=-1)
assert np.isclose(np.sum(areas*speeds), speed_ref, rtol=1e-2)
assert np.isclose(np.sum(areas/speeds), inverse_ref, rtol=1e-2)
speed_factor = speed_ref*inverse_ref/area_ref**2
assert speed_factor >= 1
speed_unit = lattice*hop_ev*sc.e/sc.hbar
print("Area-mean Fermi speed =", f"{speed_unit*speed_ref/area_ref:.4e} m/s")
print("Speed factor <v><1/v> =", f"{speed_factor:.5f}")
print("Uniform-time rho-lambda =", f"{reference_product/speed_factor/product_unit:.4f} uOhm cm nm")

# Thermal average by direct energy quadrature and by a curvature estimate.
thermal_ratio = sc.k*temperature/(hop_ev*sc.e)
scaled_energy = np.arange(-15, 16)
thermal_weight = 1/(4*np.cosh(scaled_energy/2)**2)
thermal_weight /= thermal_weight.sum()
thermal_area = sum(w*reference_integral(level=x*thermal_ratio)
                   for x, w in zip(scaled_energy, thermal_weight))
thermal_change = thermal_area/area_ref-1
delta = 0.1
curvature = (reference_integral(delta)+reference_integral(-delta)-2*area_ref)/delta**2
curvature_change = np.pi**2/6*thermal_ratio**2*curvature/area_ref
assert abs(thermal_change-curvature_change) < 0.05*abs(thermal_change)+1e-6
print("Temperature =", f"{temperature:.0f} K")
print("Thermal change of rho-lambda =", f"{100*(1/(1+thermal_change)-1):.5f} %")

# Boundary effects: films at the chosen bulk resistivity, then grain boundaries
# in series, neglecting bulk scattering between them.
mean_path = product_mean/bulk_resistivity
film_ratio = thickness/mean_path
film001 = film_resistivity_ratio(normals, areas, [0, 0, 1], [1, 0, 0], film_ratio)
film111 = film_resistivity_ratio(normals, areas, [1, 1, 1], [1, -1, 0], film_ratio)
film111_other = film_resistivity_ratio(normals, areas, [1, 1, 1], [1, 1, -2], film_ratio)
assert np.isclose(film111, film111_other, rtol=1e-3)
print("Chosen bulk resistivity =", f"{bulk_resistivity*1e8:.3f} uOhm cm")
print("Mean free path =", f"{mean_path*1e9:.3f} nm")
print("Film thickness =", f"{thickness*1e9:.1f} nm")
print("Diffuse (001) film / bulk resistivity =", f"{film001:.4f}")
print("Diffuse (111) film / bulk resistivity =", f"{film111:.4f}")

projected_area = 0.5*np.sum(areas*np.abs(normals[:, 0]))
transverse = 2*np.pi*(np.arange(1200)+.371)/1200
cosine = np.cos(transverse)
mode_area = (2*np.pi)**2*np.mean(abs(cosine[:, None]+cosine[None, :]) <= 1)
assert np.isclose(projected_area, mode_area, rtol=2e-3)
transmission = 1-reflection
for _ in range(4):
    previous_reflection = 1-transmission
    transmission = transmission*(1-reflection)/(1-previous_reflection*reflection)
assert np.isclose(1/transmission-1, 5*reflection/(1-reflection))
conductance_area = sc.e**2/(np.pi*sc.hbar)*projected_area/(4*np.pi**2*lattice**2)
grain_resistivity = reflection/((1-reflection)*conductance_area*grain_size)
print("Grain size =", f"{grain_size*1e9:.1f} nm; reflection probability = {reflection:.2f}")
print("Ballistic conductance per area =", f"{conductance_area:.4e} S/m^2")
print("Estimated grain-boundary resistivity =", f"{grain_resistivity*1e8:.4f} uOhm cm")
print("success")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 187, in <module>
    assert abs(filling-1) < 1e-12
           ^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The electron-count check used a shifted grid of 60 points per axis. Because 60 is divisible by three, the grid contains triples of angles 120 degrees apart whose cosines sum exactly to zero, so those states lie on the Fermi level and rounding counts them arbitrarily as filled or empty. The check now uses 64 points per axis, which excludes these triples and keeps the half-filling symmetry. The physics, the tested quantity and every tolerance are unchanged.

Diff:

```diff
@@ -182,7 +182,11 @@
 product_unit = 1e-17
 
-shifted = 2*np.pi*(np.arange(60)+0.173)/60
+# An even count keeps the half-filling symmetry. A count not divisible by three
+# avoids angles 120 degrees apart, whose cosines sum to zero at the Fermi level.
+filling_count = 64
+shifted = 2*np.pi*(np.arange(filling_count)+0.173)/filling_count
 c = np.cos(shifted)
-filling = 2*np.mean(-2*(c[:, None, None]+c[None, :, None]+c[None, None, :]) < 0)
+filling_energy = -2*(c[:, None, None]+c[None, :, None]+c[None, None, :])
+filling = 2*np.mean(filling_energy < 0)
 assert abs(filling-1) < 1e-12
 
```

The mended program passes:

```
Lattice constant = 0.230 nm
First hop = 1.20 eV; second/first hop in test = 0.10
Electrons per atom = 1.000000
Carrier density = 8.2190e+22 cm^-3
Occupied band depth = 7.20 eV
Reference Fermi area = 92.875615 / a^2
Second-hop reference area = 93.002512 / a^2
Ellipsoid max error / trace = 4.268e-04
N=12: rho-lambda = 86.38623 uOhm cm nm
N=12: area error = 0.78495 %; anisotropy = 4.6e-16
N=12, second hop: area error = 0.86314 %
N=12, second hop: diagonal spread = 3.4e-16; off/diagonal = 8.942e-04
N=24: rho-lambda = 86.89754 uOhm cm nm
N=24: area error = 0.19193 %; anisotropy = 1.9e-15
N=24, second hop: area error = 0.21223 %
N=24, second hop: diagonal spread = 4.6e-16; off/diagonal = 2.253e-04
N=48: rho-lambda = 87.02297 uOhm cm nm
N=48: area error = 0.04752 %; anisotropy = 3.3e-15
N=48, second hop: area error = 0.05350 %
N=48, second hop: diagonal spread = 3.2e-15; off/diagonal = 5.809e-05
N=96: rho-lambda = 87.05404 uOhm cm nm
N=96: area error = 0.01181 %; anisotropy = 1.1e-15
N=96, second hop: area error = 0.01341 %
N=96, second hop: diagonal spread = 8.0e-16; off/diagonal = 1.429e-05
Observed area order = 2.008; with second hop = 1.996
Observed off-diagonal order = 2.023
Extrapolated area error = -0.000092 %
Final rho-lambda xx = 87.0540 uOhm cm nm
Final rho-lambda yy = 87.0540 uOhm cm nm
Final rho-lambda zz = 87.0540 uOhm cm nm
Final rho-lambda converted = 8.70540 x 1e-16 Ohm m^2
Reference rho-lambda = 87.0643 uOhm cm nm
Free-electron rho-lambda = 67.2333 uOhm cm nm
Area-mean Fermi speed = 1.1226e+06 m/s
Speed factor <v><1/v> = 1.02016
Uniform-time rho-lambda = 85.3440 uOhm cm nm
Temperature = 378 K
Thermal change of rho-lambda = 0.00973 %
Chosen bulk resistivity = 2.000 uOhm cm
Mean free path = 43.527 nm
Film thickness = 20.0 nm
Diffuse (001) film / bulk resistivity = 2.4318
Diffuse (111) film / bulk resistivity = 1.9486
Grain size = 20.0 nm; reflection probability = 0.20
Ballistic conductance per area = 9.2361e+14 S/m^2
Estimated grain-boundary resistivity = 1.3534 uOhm cm
success
```
